# Why the Three-Phonon Vertex Vanishes with an Acoustic Wavevector: a program that tests the result

```python
"""
Result under test: translation invariance makes the cubic force constants sum to
zero over any one atom, so the bare three-phonon vertex V with an acoustic leg of
wavevector q vanishes in proportion to |q|. The coefficient is the
derivative of the dynamical matrix D(k) of the other phonon with respect to the
full displacement gradient of the wave, divided by sqrt(Mc). For a longitudinal
wave along [110] the gradient is a pure strain; a transverse wave adds a rotation.

Model: silicon, Stillinger-Weber potential. Internal units: eV, angstrom, u.
q, n     : wavevector of the long acoustic wave and its direction
k        : wavevector of the heat-carrying phonon; the third one is -(q+k)
W        : 6x6 matrix, the vertex before contraction with the other two modes
eta      : amplitude of the displacement gradient n n^T (uniaxial strain)
M, Mc    : atomic mass and cell mass
g        : vertex with quantum amplitudes, without the factor 1/sqrt(cells)
"""
import numpy as np
from itertools import combinations, product
from scipy import constants as sc
from scipy.optimize import brentq

EPS, SIG, A_SW, B_SW = 2.1683, 2.0951, 7.049556277, 0.6022245584
CUT, LAM, GAM = 1.80, 21.0, 1.20
M = 28.0855
MC = 2 * M
OMEGA_UNIT = np.sqrt(sc.e / sc.atomic_mass) * 1e10     # rad/s
SPEED_UNIT = np.sqrt(sc.e / sc.atomic_mass)            # m/s
THZ = OMEGA_UNIT / (2 * np.pi) / 1e12
HBAR = sc.hbar * OMEGA_UNIT / sc.e                     # internal units


def spread(g, h):
    """Symmetric sum of gradient times Hessian over the three index choices."""
    return (g[:, None, None] * h[None, :, :] + g[None, :, None] * h[:, None, :]
            + g[None, None, :] * h[:, :, None])


class Jet:
    """Value with exact first, second and third derivatives."""
    __array_ufunc__ = None

    def __init__(self, v, g, h, t):
        self.v, self.g, self.h, self.t = v, g, h, t

    def __add__(self, o):
        if not isinstance(o, Jet):
            return Jet(self.v + o, self.g, self.h, self.t)
        return Jet(self.v + o.v, self.g + o.g, self.h + o.h, self.t + o.t)
    __radd__ = __add__

    def __mul__(self, o):
        if not isinstance(o, Jet):
            return Jet(self.v * o, self.g * o, self.h * o, self.t * o)
        cross = np.outer(self.g, o.g)
        return Jet(self.v * o.v, self.v * o.g + o.v * self.g,
                   self.v * o.h + o.v * self.h + cross + cross.T,
                   self.v * o.t + o.v * self.t
                   + spread(self.g, o.h) + spread(o.g, self.h))
    __rmul__ = __mul__

    def __sub__(self, o):
        return self + o * (-1.0)

    def chain(self, f0, f1, f2, f3):
        gg = np.outer(self.g, self.g)
        return Jet(f0, f1 * self.g, f2 * gg + f1 * self.h,
                   f3 * gg[:, :, None] * self.g[None, None, :]
                   + f2 * spread(self.g, self.h) + f1 * self.t)

    def power(self, p):
        v = self.v
        return self.chain(v**p, p * v**(p - 1), p * (p - 1) * v**(p - 2),
                          p * (p - 1) * (p - 2) * v**(p - 3))

    def exp(self):
        f = np.exp(self.v)
        return self.chain(f, f, f, f)


def variables(x):
    size = len(x)
    unit = np.eye(size)
    return [Jet(float(x[i]), unit[i], np.zeros((size, size)),
                np.zeros((size, size, size))) for i in range(size)]


def pair_energy(r):
    s = r * (1 / SIG)
    return (s.power(-4) * B_SW - 1.0) * (s - CUT).power(-1).exp() * (EPS * A_SW)


def angle_energy(r1, r2, dot):
    decay = ((r1 * (1 / SIG) - CUT).power(-1)
             + (r2 * (1 / SIG) - CUT).power(-1)) * GAM
    c = dot * r1.power(-1) * r2.power(-1) + 1.0 / 3.0
    return decay.exp() * c * c * (LAM * EPS)


def dot3(a, b):
    return a[0] * b[0] + a[1] * b[1] + a[2] * b[2]


BOND = brentq(lambda r: pair_energy(variables([r])[0]).g[0], 2.1, 2.6, xtol=1e-14)
A0 = 4 * BOND / np.sqrt(3)
PRIM = A0 / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
TAU = A0 / 4 * np.ones(3)
VOLUME = abs(np.linalg.det(PRIM))
HOME = (0, 0, 0)
NEAR = [(0, 0, 0), (-1, 0, 0), (0, -1, 0), (0, 0, -1)]


def minus(a, b):
    return tuple(int(i - j) for i, j in zip(a, b))


def place(kind, cell):
    return np.array(cell, float) @ PRIM + kind * TAU


CLUSTERS = [((0, HOME), (1, c)) for c in NEAR]
for c1, c2 in combinations(NEAR, 2):
    CLUSTERS.append(((0, HOME), (1, c1), (1, c2)))
    CLUSTERS.append(((1, HOME), (0, minus(HOME, c1)), (0, minus(HOME, c2))))


def energy_terms(grad, shift):
    """Energy terms of one cell as functions of absolute atomic positions."""
    out = []
    for sites in CLUSTERS:
        x = np.concatenate([(np.eye(3) + grad) @ place(*s) + s[0] * shift
                            for s in sites])
        v = variables(x)
        d1 = [v[3 + i] - v[i] for i in range(3)]
        r1 = dot3(d1, d1).power(0.5)
        if len(sites) == 2:
            out.append((sites, pair_energy(r1)))
        else:
            d2 = [v[6 + i] - v[i] for i in range(3)]
            r2 = dot3(d2, d2).power(0.5)
            out.append((sites, angle_energy(r1, r2, dot3(d1, d2))))
    return out


def crystal(grad, relaxed=True):
    """Deformed crystal; if relaxed, the second sublattice finds its minimum."""
    shift = np.zeros(3)
    for _ in range(8):
        terms = energy_terms(grad, shift)
        force, stiff = np.zeros(3), np.zeros((3, 3))
        for sites, jet in terms:
            move = np.vstack([s[0] * np.eye(3) for s in sites])
            force += move.T @ jet.g
            stiff += move.T @ jet.h @ move
        if not relaxed or np.linalg.norm(force) < 1e-12:
            break
        shift = shift - np.linalg.solve(stiff, force)
    return terms, sum(j.v for _, j in terms), shift


def harmonic_table(terms):
    ka, kb, db, blocks = [], [], [], []
    for sites, jet in terms:
        for a, b in product(range(len(sites)), repeat=2):
            ka.append(sites[a][0])
            kb.append(sites[b][0])
            db.append(place(*sites[b]) - place(*sites[a]))
            blocks.append(jet.h[3*a:3*a+3, 3*b:3*b+3])
    return np.array(ka), np.array(kb), np.array(db), np.array(blocks)


def cubic_dictionary(terms):
    """Force constants with the first atom moved to the home cell."""
    table = {}
    for sites, jet in terms:
        for a, b, c in product(range(len(sites)), repeat=3):
            na = sites[a][1]
            key = (sites[a][0], sites[b][0], minus(sites[b][1], na),
                   sites[c][0], minus(sites[c][1], na))
            block = jet.t[3*a:3*a+3, 3*b:3*b+3, 3*c:3*c+3]
            table[key] = table.get(key, 0) + block
    return table


def to_matrix(ka, kb, values):
    out = np.zeros((2, 2, 3, 3), complex)
    np.add.at(out, (ka, kb), values)
    return out.transpose(0, 2, 1, 3).reshape(6, 6)


def dynamical(k, table):
    ka, kb, db, blocks = table
    return to_matrix(ka, kb, blocks * np.exp(1j * db @ k)[:, None, None] / M)


def vertex_matrix(q, k, e, table):
    ka, kb, kc, db, dc, blocks = table
    values = np.einsum('nabc,nc->nab', blocks, e.reshape(2, 3)[kc])
    phase = np.exp(1j * (db @ k + dc @ q))
    return to_matrix(ka, kb, values * phase[:, None, None] / M**1.5)


# ---------- force constants of the undeformed crystal and the sum rule ----------
terms0, energy0, _ = crystal(np.zeros((3, 3)))
H0 = harmonic_table(terms0)
cubic = cubic_dictionary(terms0)
sums = {}
for key, block in cubic.items():
    sums[key[:3]] = sums.get(key[:3], 0) + block
largest = max(np.abs(b).max() for b in cubic.values())
residual = max(np.abs(b).max() for b in sums.values())
assert residual < 1e-10 * largest
C0 = (np.array([k[0] for k in cubic]), np.array([k[1] for k in cubic]),
      np.array([k[3] for k in cubic]),
      np.array([place(k[1], k[2]) - place(k[0], HOME) for k in cubic]),
      np.array([place(k[3], k[4]) - place(k[0], HOME) for k in cubic]),
      np.array(list(cubic.values())))


def modes(k):
    w2, vec = np.linalg.eigh(dynamical(k, H0))
    return w2, vec


n = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
k_heat = 2 * np.pi / A0 * np.array([0.5, 0.2, 0.1])
BRANCH = 2
w2_heat, vec_heat = modes(k_heat)
w_heat = np.sqrt(w2_heat[BRANCH])
uniform = np.concatenate([n, n]) / np.sqrt(2)


def long_wave(q):
    """Longitudinal acoustic mode along n with a real mean displacement."""
    w2, vec = modes(q * n)
    e = vec[:, 2]
    mean = (e[:3] + e[3:]) @ n
    return np.sqrt(w2[2]), e * np.conj(mean) / abs(mean)


# ---------- linear coefficient against strained crystals ----------
h = 2e-4
strain = np.outer(n, n)
plus, minus_h = crystal(h * strain), crystal(-h * strain)
dD = (dynamical(k_heat, harmonic_table(plus[0]))
      - dynamical(k_heat, harmonic_table(minus_h[0]))) / (2 * h)
dD_clamped = (dynamical(k_heat, harmonic_table(crystal(h * strain, False)[0]))
              - dynamical(k_heat, harmonic_table(crystal(-h * strain, False)[0]))
              ) / (2 * h)


def odd_coefficient(q, e):
    up = vertex_matrix(q * n, k_heat, e, C0)
    down = vertex_matrix(-q * n, k_heat, e.conj(), C0)
    return (up - down) / (2j * q) * np.sqrt(MC)


q_small = 1e-3
omega_small, e_small = long_wave(q_small)
size = np.linalg.norm(dD)
err_relaxed = np.linalg.norm(odd_coefficient(q_small, e_small) - dD) / size
err_clamped = np.linalg.norm(odd_coefficient(q_small, uniform) - dD_clamped) / size
relax_share = np.linalg.norm(dD - dD_clamped) / size
assert err_relaxed < 1e-4 and err_clamped < 1e-4
assert relax_share > 100 * err_relaxed      # the optical admixture really counts

# internal displacement per unit strain: from the phonon and from relaxation
inner_phonon = (e_small[3:] - e_small[:3]) / ((e_small[3:] + e_small[:3]) @ n / 2)
inner_phonon = inner_phonon / (1j * q_small)
inner_static = (plus[2] - minus_h[2]) / (2 * h)
assert np.linalg.norm(inner_phonon - inner_static) < 1e-3 * np.linalg.norm(inner_static)

# sound speed: from the phonon and from the strain energy
curvature = (plus[1] + minus_h[1] - 2 * energy0) / h**2
speed = omega_small / q_small
assert abs(speed / np.sqrt(curvature / MC) - 1) < 1e-4
stiffness = curvature / VOLUME * sc.e * 1e30 / 1e9      # GPa


# ---------- linear law for random directions and all acoustic branches ----------
rng = np.random.default_rng(4)
worst_linear = 0.0
for _ in range(12):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    k_any = rng.uniform(-1, 1, 3) * np.pi / A0
    for branch in range(3):
        norm = [np.linalg.norm(vertex_matrix(
            s * direction, k_any, modes(s * direction)[1][:, branch], C0))
            for s in (1e-3, 5e-4)]
        worst_linear = max(worst_linear, abs(norm[0] / norm[1] / 2 - 1))
assert worst_linear < 0.01

# first-moment bound for the uniform part, up to zone-sized wavevectors
moment = np.sum(np.linalg.norm(np.einsum('nabc,c->nab', C0[5], n), axis=(1, 2))
                * np.abs(C0[4] @ n)) / (M * np.sqrt(MC))
for q in (1e-3, 0.01, 0.1, 0.5, 1.0):
    assert np.linalg.norm(vertex_matrix(q * n, k_heat, uniform, C0)) <= moment * q


# ---------- one channel: the heat phonon stays in its branch ----------
def channel(q):
    omega, e = long_wave(q)
    w2, vec = modes(k_heat + q * n)
    start, end = vec_heat[:, BRANCH], vec[:, BRANCH]
    overlap = end.conj() @ start
    end = end * overlap / abs(overlap)
    v = end.conj() @ vertex_matrix(q * n, k_heat, e, C0) @ start
    g = (HBAR / 2)**1.5 * abs(v) / np.sqrt(omega * w_heat * np.sqrt(w2[BRANCH]))
    return omega, v, g


def slope_at(eta):
    """Strain derivative of the squared frequency from two diagonalizations."""
    w2 = [np.linalg.eigvalsh(dynamical(k_heat, harmonic_table(
        crystal((eta + s) * strain)[0])))[BRANCH] for s in (h, -h)]
    return (w2[0] - w2[1]) / (2 * h)


slope = slope_at(0.0)
gruneisen = -slope / (2 * w_heat**2)
q_tiny = 1e-4
omega_t, v_t, g_t = channel(q_tiny)
assert abs(v_t / (1j * q_tiny) * np.sqrt(MC) - slope) < 2e-3 * w_heat**2
g_formula = abs(gruneisen) * HBAR * w_heat * q_tiny * np.sqrt(HBAR / (2 * MC * omega_t))
assert abs(g_t / g_formula - 1) < 0.01
root_ratio = channel(4 * q_tiny)[2] / g_t
assert abs(root_ratio / 2 - 1) < 0.01

# ---------- what breaks the law: an optical leg, a truncated table ----------
reach = np.max([np.linalg.norm(C0[3], axis=1), np.linalg.norm(C0[4], axis=1),
                np.linalg.norm(C0[4] - C0[3], axis=1)], axis=0)
keep = reach < 1.1 * BOND
CUTTED = tuple(part[keep] for part in C0)


def total(q, kind):
    """Root of the summed squared vertices over all pairs of other branches."""
    if kind == 'optical':
        return np.linalg.norm(vertex_matrix(q * n, k_heat, modes(q * n)[1][:, 5], C0))
    table = CUTTED if kind == 'cut' else C0
    return np.linalg.norm(vertex_matrix(q * n, k_heat, long_wave(q)[1], table))


assert abs(total(1e-3, 'optical') / total(5e-4, 'optical') - 1) < 0.01
assert abs(total(1e-3, 'cut') / total(5e-4, 'cut') - 1) < 0.01
W_cut = vertex_matrix(np.zeros(3), k_heat, uniform, CUTTED)
same_branch = abs(vec_heat[:, BRANCH].conj() @ W_cut @ vec_heat[:, BRANCH])
assert same_branch < 1e-9 * np.linalg.norm(W_cut)     # hidden by inversion

# ---------- size of neglected effects ----------
T = 300.0
kT = sc.k * T / sc.e
recip = 2 * np.pi * np.linalg.inv(PRIM).T
bond_dir = TAU / np.linalg.norm(TAU)
stretch2, mesh = 0.0, 6
for i in product(range(mesh), repeat=3):
    q_vec = (np.array(i) + 0.5) / mesh @ recip
    w2, vec = modes(q_vec)
    w = np.sqrt(w2)
    relative = bond_dir @ (vec[3:] * np.exp(1j * q_vec @ TAU) - vec[:3])
    stretch2 += np.sum(HBAR / (2 * M * w) / np.tanh(HBAR * w / (2 * kT))
                       * np.abs(relative)**2) / mesh**3
stretch = np.sqrt(stretch2)


def bond_cubic(r):
    return pair_energy(variables([r])[0]).t[0, 0, 0]


nodes, weights = np.polynomial.hermite.hermgauss(12)
averaged = sum(wt * bond_cubic(BOND + np.sqrt(2) * stretch * x)
               for x, wt in zip(nodes, weights)) / np.sqrt(np.pi)
thermal_change = averaged / bond_cubic(BOND) - 1
eta_stress = 1.0 / stiffness
stress_change = slope_at(eta_stress) / slope - 1
fractions, masses = np.array([0.92, 0.05, 0.03]), np.array([28.0, 29.0, 30.0])
mean_mass = fractions @ masses
mass_spread = np.sqrt(fractions @ (masses / mean_mass - 1)**2)
optical = np.sqrt(modes(np.zeros(3))[0][5]) * THZ
rough_optical, rough_lifetime = 16.0, 20e-12
limit_wavelength = 2 * np.pi * speed * SPEED_UNIT * rough_lifetime * 1e6

# ---------- output ----------
print("Stillinger-Weber silicon; vertex unit U = eV/(A^3 u^1.5)")
print(f"epsilon = {EPS} eV, sigma = {SIG} A, A = {A_SW}, B = {B_SW}")
print(f"cutoff a = {CUT}, lambda = {LAM}, gamma = {GAM}, atomic mass = {M} u")
print(f"lattice constant = {A0/10:.5f} nm, bond length = {BOND/10:.5f} nm")
print(f"largest cubic force constant = {largest:.3f} eV/A^3")
print(f"largest sum-rule residual = {residual:.1e} eV/A^3")
print("heat phonon k = (0.5, 0.2, 0.1) 2pi/a, third branch from below")
print(f"heat phonon frequency = {w_heat*THZ:.3f} THz, energy = {HBAR*w_heat*1e3:.2f} meV")
print(f"LA speed along [110] = {speed*SPEED_UNIT:.0f} m/s")
print(f"uniaxial stiffness along [110] = {stiffness:.1f} GPa")
print(f"internal displacement per unit strain, x y z = "
      f"{inner_static[0]:.4f} {inner_static[1]:.4f} {inner_static[2]:.4f} A")
print(f"same from phonon, z = {inner_phonon[2].real:.4f} A")
print(f"coefficient matrix, relative error, relaxed = {err_relaxed:.1e}")
print(f"coefficient matrix, relative error, clamped = {err_clamped:.1e}")
print(f"share of internal relaxation in coefficient = {100*relax_share:.1f} %")
print(f"worst departure from doubling, random tests = {100*worst_linear:.3f} %")
print(f"first-moment bound on total |V|/q, uniform part = {moment:.4f} U A")
print(f"uniaxial Grueneisen parameter of heat phonon = {gruneisen:.4f}")
linear = abs(slope) / np.sqrt(MC)
print(f"limit of |V|/q from strained crystal = {linear:.6f} U A")
print(f"g ratio when q grows fourfold = {root_ratio:.4f}")
print("wavelength nm | LA THz | |V| U | |V|/q U A | off linear % | g meV")
for wavelength in (100, 50, 20, 10, 5):
    q = 2 * np.pi / (10 * wavelength)
    omega, v, g = channel(q)
    print(f"{wavelength:4d} | {omega*THZ:.4f} | {abs(v):.4e} | {abs(v)/q:.6f} | "
          f"{100*(abs(v)/q/linear-1):.2f} | {g*1e3:.4f}")
print("root-sum-square vertex over all other branch pairs, in U:")
print("wavelength nm | acoustic | acoustic, truncated table | highest optical")
for wavelength in (100, 50, 10):
    q = 2 * np.pi / (10 * wavelength)
    print(f"{wavelength:4d} | {total(q, 'full'):.4e} | {total(q, 'cut'):.4e} | "
          f"{total(q, 'optical'):.4e}")
q = 2 * np.pi / 1000
print(f"truncated/full at 100 nm = {total(q, 'cut')/total(q, 'full'):.1f}")
print("neglected effects:")
print(f"rms bond stretch at {T:.0f} K = {stretch/10:.5f} nm")
print(f"thermal change of cubic bond constant, mean bond length held fixed = {100*thermal_change:.1f} %")
print(f"strain at 1 GPa tension, sides held fixed = {100*eta_stress:.3f} %, change of coefficient, q counted on unstrained lattice = "
      f"{100*stress_change:.2f} %")
print(f"isotope mass spread, rough abundances = {100*mass_spread:.2f} %")
print(f"optical frequency at q=0 = {optical:.2f} THz")
print(f"excess over measured value rounded up to {rough_optical:.0f} THz = "
      f"{100*(optical/rough_optical-1):.0f} %")
print(f"rough heat-phonon lifetime taken = {rough_lifetime*1e12:.0f} ps")
print(f"wavelength where omega*lifetime = 1: {limit_wavelength:.2f} um")
print("finished without a failed check")
```

Running it gives:

```
Stillinger-Weber silicon; vertex unit U = eV/(A^3 u^1.5)
epsilon = 2.1683 eV, sigma = 2.0951 A, A = 7.049556277, B = 0.6022245584
cutoff a = 1.8, lambda = 21.0, gamma = 1.2, atomic mass = 28.0855 u
lattice constant = 0.54309 nm, bond length = 0.23517 nm
largest cubic force constant = 27.390 eV/A^3
largest sum-rule residual = 5.4e-15 eV/A^3
heat phonon k = (0.5, 0.2, 0.1) 2pi/a, third branch from below
heat phonon frequency = 7.817 THz, energy = 32.33 meV
LA speed along [110] = 8553 m/s
uniaxial stiffness along [110] = 170.4 GPa
internal displacement per unit strain, x y z = 0.0000 0.0000 -0.8539 A
same from phonon, z = -0.8540 A
coefficient matrix, relative error, relaxed = 7.8e-07
coefficient matrix, relative error, clamped = 9.6e-07
share of internal relaxation in coefficient = 64.2 %
worst departure from doubling, random tests = 0.046 %
first-moment bound on total |V|/q, uniform part = 2.3328 U A
uniaxial Grueneisen parameter of heat phonon = 0.8882
limit of |V|/q from strained crystal = 0.059265 U A
g ratio when q grows fourfold = 2.0001
wavelength nm | LA THz | |V| U | |V|/q U A | off linear % | g meV
 100 | 0.0855 | 3.7395e-04 | 0.059516 | 0.42 | 0.0585
  50 | 0.1710 | 7.5088e-04 | 0.059754 | 0.82 | 0.0828
  20 | 0.4275 | 1.8971e-03 | 0.060387 | 1.89 | 0.1309
  10 | 0.8543 | 3.8438e-03 | 0.061175 | 3.22 | 0.1845
   5 | 1.7028 | 7.7564e-03 | 0.061723 | 4.15 | 0.2557
root-sum-square vertex over all other branch pairs, in U:
wavelength nm | acoustic | acoustic, truncated table | highest optical
 100 | 3.0511e-03 | 1.3126e-02 | 7.5486e-01
  50 | 6.1025e-03 | 1.3975e-02 | 7.5425e-01
  10 | 3.0499e-02 | 3.0574e-02 | 7.4892e-01
truncated/full at 100 nm = 4.3
neglected effects:
rms bond stretch at 300 K = 0.00547 nm
thermal change of cubic bond constant, mean bond length held fixed = 1.7 %
strain at 1 GPa tension, sides held fixed = 0.587 %, change of coefficient, q counted on unstrained lattice = 0.89 %
isotope mass spread, rough abundances = 1.41 %
optical frequency at q=0 = 17.83 THz
excess over measured value rounded up to 16 THz = 11 %
rough heat-phonon lifetime taken = 20 ps
wavelength where omega*lifetime = 1: 1.07 um
finished without a failed check
```
